# Relativistic NMR shielding of 1s one-electron ions with a point nucleus: verification in Python

```python
"""Dirac magnetic shielding of a hydrogen-like 1s ion, point nucleus (atomic units).
Tests: (1) angular factors by sphere quadrature; (2) closed Sternheimer solutions,
channel sums and series by symbolic algebra; (3) channel sums S_-1, S_2 by radial
ODE integration against the closed forms; (4) coefficients 1/3, 97/108, 289/216
fitted to the purely numerical shieldings."""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants as pc, alpha

# ---------- 1. angular factors ----------
ct, wt = np.polynomial.legendre.leggauss(12)
phi = 2*np.pi*np.arange(12)/12
C, PH = np.meshgrid(ct, phi, indexing="ij")
W = np.outer(wt, np.full(12, 2*np.pi/12))
S_ = np.sqrt(1 - C**2)
nv = [S_*np.cos(PH), S_*np.sin(PH), C]
Y00 = np.ones_like(C)/np.sqrt(4*np.pi) + 0j
Y10 = np.sqrt(3/(4*np.pi))*C + 0j
Y11 = -np.sqrt(3/(8*np.pi))*S_*np.exp(1j*PH)
Y20 = np.sqrt(5/(16*np.pi))*(3*C**2 - 1) + 0j
Y21 = -np.sqrt(15/(8*np.pi))*S_*C*np.exp(1j*PH)
Om = {-1: np.array([Y00, 0*Y00]),
      1: np.array([-np.sqrt(1/3)*Y10, np.sqrt(2/3)*Y11]),
      2: np.array([-np.sqrt(2/5)*Y20, np.sqrt(3/5)*Y21]),
      -2: np.array([np.sqrt(2/3)*Y10, np.sqrt(1/3)*Y11])}
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
sig = [s[:, :, None, None]*np.ones_like(C) for s in pauli]
cross_z = nv[0]*sig[1] - nv[1]*sig[0]
def braket(l, op, r_):
    return np.einsum("aij,abij,bij,ij->", l.conj(), op, r_, W)
for k, A in ((-1, -2/3), (2, -math.sqrt(2)/3)):
    assert abs(1j*braket(Om[k], cross_z, Om[1]) - A) < 1e-12     # P Q' block
    assert abs(-1j*braket(Om[-k], cross_z, Om[-1]) - A) < 1e-12  # Q P' block
sig_r = sum(n*s for n, s in zip(nv, sig))
O = [n*sig_r - s for n, s in zip(nv, sig)]
avg = lambda op: np.einsum("abij,ij->ab", op, W)/(4*np.pi)
mul = lambda x, y: np.einsum("abij,bcij->acij", x, y)
for i in range(3):
    for j in range(3):
        s_part = avg(O[i]) @ avg(O[j]) + avg(O[j]) @ avg(O[i])
        d_part = avg(mul(O[i], O[j]) + mul(O[j], O[i])) - s_part
        assert np.allclose(s_part, 8/9*(i == j)*np.eye(2), atol=1e-12)
        assert np.allclose(d_part, 4/9*(i == j)*np.eye(2), atol=1e-12)

# ---------- 2. symbolic closed forms; u = b/a, spinors divided by a ----------
u, r, c, x2 = sp.symbols("u r c x2", positive=True)
g = (1 - u**2)/(1 + u**2)
Zs = c*2*u/(1 + u**2)
D = lambda p: sp.diff(p, r) + (g/r - Zs)*p      # (f p)'/f
def h_minus_E(k, p, q):
    return ((-Zs/r + c**2*(1 - g))*p + c*(-D(q) + k*q/r),
            c*(D(p) + k*p/r) + (-Zs/r - c**2*(1 + g))*q)
zero = lambda e: sp.cancel(sp.together(e)) == 0
assert all(zero(e) for e in h_minus_E(-1, sp.Integer(1), -u))
lam_s, t0 = -(2*g + 1)/(2*c), -(2*g + 1)/(2*c**3)
p1, q1 = u*(3 + 2*g)/(2*c**2), (2*g - 1)/(2*c**2)
e1, e2 = h_minus_E(-1, t0 + p1*r, -u*t0 + q1*r)
assert zero(e1 - (u*r + lam_s)) and zero(e2 - (-r - lam_s*u))
m1, mm1, mm2 = (2*g + 1)/(2*Zs), Zs/g, 2*Zs**2/(g*(2*g - 1))
assert zero((p1 - u*q1)*m1 + t0*(1 + u**2))     # orthogonal to ground state
Sm1 = (1 + g)/2*((q1 - u*p1)*mm1 - 2*u*t0*mm2)
assert zero(Sm1 - Zs/c**2*(3/(2*g - 1) - 2/g - sp.Rational(1, 2)))
pm, t2 = -1/(c*(1 + g)), -u/3
e1, e2 = h_minus_E(2, pm/r + t2, -u*t2)
assert zero(e1 - u/r**2) and zero(e2 + 1/r**2)
assert zero((1 + g)/2*(-u*pm - 2*u*t2*m1) - Zs/c**2*(g + 2)/(3*(1 + g)))
G = sp.sqrt(1 - x2)
F = sp.Rational(4, 9)*(3/(2*G - 1) - 2/G - sp.Rational(1, 2)) \
    + sp.Rational(2, 9)*(G + 2)/(3*(1 + G))
ser = sp.expand(sp.series(F, x2, 0, 4).removeO())
coef = [sp.simplify(ser.coeff(x2, n)) for n in range(4)]
assert coef[:3] == [sp.Rational(1, 3), sp.Rational(97, 108), sp.Rational(289, 216)]

# ---------- 3. radial numerics in x = Z r, t = ln x ----------
mp.mp.dps = 20
def channel(z, k):
    """Return S_kappa/(Z alpha^2) and the matching defect, source x*sigma_x."""
    gm, gk = math.sqrt(1 - z*z), math.sqrt(k*k - z*z)
    up, dn = (1 + gm)/z, z/(1 + gm)
    mom = lambda n: mp.quad(lambda x: x**(2*gm + n)*mp.exp(-2*x), [0, 1, 5, 20, 80])
    cp = 1/math.sqrt((1 + dn*dn)*float(mom(0)))
    lam = float(-2*dn*cp*cp*mom(1)) if k == -1 else 0.0
    def ground(t):
        x = math.exp(t)
        p = cp*math.exp(gm*t - x)
        return x, p, -dn*p
    def rhs(t, y):
        x, p, q = ground(t)
        a_, b_ = up*x + z, dn*x - z
        dP, dQ, uP, uQ = y[0], y[1], y[2], y[3]
        return [-k*dP + a_*dQ - x*(x*p - lam*q), k*dQ + b_*dP + x*(x*q - lam*p),
                -k*uP + a_*uQ, k*uQ + b_*uP,
                (p*dQ + q*dP)/x, x*(p*dP + q*dQ), (p*uQ + q*uP)/x, x*(p*uP + q*uQ)]
    def run(t_start, y0):
        s = solve_ivp(rhs, (t_start, 0.0), y0, method="DOP853", rtol=1e-12,
                      atol=1e-40, first_step=1e-3)
        assert s.success
        return s.y[:, -1]
    ta = math.log(1e-10)
    x, p, q = ground(ta)
    uP, uQ = (1.0, -z/(gk - k)) if k < 0 else (z/(gk + k), 1.0)
    uP, uQ = uP*x**gk, uQ*x**gk
    o = run(ta, [0, 0, uP, uQ, 0, 0, (p*uQ + q*uP)/x/(gm + gk - 1),
                 x*(p*uP + q*uQ)/(gm + gk + 1)])
    tb = math.log(45.0)
    x, p, q = ground(tb)
    n = run(tb, [0, (x*p - lam*q)/up, p, q, 0, 0, 0, 0])  # inward integrals are negative
    if k == -1:
        B, sc = (o[0] - n[0])/n[2], o[2]/n[2]
        defect = max(abs((o[1] - n[1] - B*n[3])/o[1]), abs(sc*n[3]/o[3] - 1))
        hf, ov = o[4] - n[4] - B*n[6], o[5] - n[5] - B*n[7]
        assert abs(lam/z + (2*gm + 1)/2) < 1e-12
        return (hf - ov*(o[6] - sc*n[6])/(o[7] - sc*n[7]))/z, defect
    A, B = np.linalg.solve([[o[2], -n[2]], [o[3], -n[3]]], [n[0] - o[0], n[1] - o[1]])
    return (o[4] + A*o[6] - n[4] - B*n[6])/z, 0.0

def closed(z):
    gm = math.sqrt(1 - z*z)
    return 3/(2*gm - 1) - 2/gm - 0.5, (gm + 2)/(3*(1 + gm))

num, worst, worst_defect = {}, 0.0, 0.0
fit_Z = list(range(4, 33, 4))
for Z in sorted(set(fit_Z + [1, 30, 90])):
    (s1, df), (s2, _) = channel(Z*alpha, -1), channel(Z*alpha, 2)
    c1, c2 = closed(Z*alpha)
    worst = max(worst, abs(s1/c1 - 1), abs(s2/c2 - 1))
    worst_defect = max(worst_defect, df)
    num[Z] = (s1, s2)
assert worst < 1e-8 and worst_defect < 1e-7

# ---------- 4. series coefficients from the numerical data ----------
xs = np.array([(Z*alpha)**2 for Z in fit_Z])
Fs = np.array([4/9*num[Z][0] + 2/9*num[Z][1] for Z in fit_Z])
fit = np.polynomial.polynomial.polyfit(xs/xs[-1], Fs, 7)/xs[-1]**np.arange(8)
# noise is amplified by about 1e3 per order, hence the growing tolerances
assert abs(fit[0] - 1/3) < 1e-8 and abs(fit[1] - 97/108) < 1e-5
assert abs(fit[2] - 289/216) < 1e-2

# ---------- output ----------
eV = pc["Hartree energy in eV"][0]
ang = pc["Bohr radius"][0]*1e10
B_T = 11.7
B_au = B_T/pc["atomic unit of mag. flux density"][0]
mu_au = 0.5*pc["nuclear magneton"][0]/pc["Bohr magneton"][0]
print(f"alpha = {alpha:.10e}, c = {1/alpha:.6f} a.u.")
print(f"1 Eh = {eV:.6f} eV, 1 bohr = {ang:.6f} angstrom")
print(f"limit Z < sqrt(3)/(2 alpha) = {math.sqrt(3)/2/alpha:.3f}")
print("angular weights A_-1^2 = 4/9, A_2^2 = 2/9 (dimensionless)")
print("exact series coefficients:", *coef)
print(f"exact decimals: {1/3:.9f} {97/108:.7f} {289/216:.5f}")
print(f"fitted (Z=4..32): {fit[0]:.9f} {fit[1]:.7f} {fit[2]:.5f}")
print(f"worst rel. error numerics vs closed form = {worst:.1e}")
print(f"worst matching defect (kappa=-1) = {worst_defect:.1e}")
print(f"input B = {B_T} T = {B_au:.6e} a.u.; mu = 1 mu_N = {mu_au:.6e} a.u.")
print(f"bare mu*B = {mu_au*B_au:.5e} Eh = {mu_au*B_au*eV:.5e} eV")
for name, Z in (("H", 1), ("Zn29+", 30), ("Th89+", 90)):
    z = Z*alpha
    gm = math.sqrt(1 - z*z)
    pre = Z*alpha**2*1e6
    s1, s2 = num[Z]
    c1, c2 = closed(z)
    sn, sc = pre*(4*s1 + 2*s2)/9, pre*(4*c1 + 2*c2)/9
    terms = [pre*float(coef[n])*z**(2*n) for n in range(3)]
    eb, rm = Z*Z/(1 + gm), (2*gm + 1)/(2*Z)
    print(f"--- {name}: Z = {Z}, z = {z:.7f}, z^2 = {z*z:.7e}, gamma = {gm:.8f}")
    print(f" binding = {eb:.5f} Eh = {eb*eV:.3f} eV")
    print(f" <r> = {rm:.6f} bohr = {rm*ang:.6f} angstrom")
    print(f" lambda = {-(2*gm+1)*alpha/2:.7e} bohr, Breit g = {2*(1+2*gm)/3:.7f}")
    print(f" Z alpha^2 = {pre:.5f} ppm")
    print(f" S_-1/(Z a^2): numeric {s1:.9f}, closed {c1:.9f}")
    print(f" S_2 /(Z a^2): numeric {s2:.9f}, closed {c2:.9f}")
    print(f" channels: 4/9 S_-1 = {pre*4*s1/9:.5f} ppm, 2/9 S_2 = {pre*2*s2/9:.5f} ppm")
    print(f" sigma: numeric {sn:.5f} ppm, closed {sc:.5f} ppm")
    print(f" series terms: {terms[0]:.5f}, {terms[1]:.5f}, {terms[2]:.5f} ppm")
    print(f" partial sums: 2 terms {sum(terms[:2]):.5f}, 3 terms {sum(terms):.5f} ppm")
    print(f" sigma/Lamb = {sc/terms[0]:.5f}, 2-term error = {100*(sum(terms[:2])/sc-1):.4f} %")
    dE = sc*1e-6*mu_au*B_au
    print(f" sigma*mu*B = {dE:.4e} Eh = {dE*eV:.4e} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
alpha = 7.2973525643e-03, c = 137.035999 a.u.
1 Eh = 27.211386 eV, 1 bohr = 0.529177 angstrom
limit Z < sqrt(3)/(2 alpha) = 118.677
angular weights A_-1^2 = 4/9, A_2^2 = 2/9 (dimensionless)
exact series coefficients: 1/3 97/108 289/216 3269/1728
exact decimals: 0.333333333 0.8981481 1.33796
fitted (Z=4..32): 0.333333333 0.8981481 1.33796
worst rel. error numerics vs closed form = 3.8e-13
worst matching defect (kappa=-1) = 5.2e-14
input B = 11.7 T = 4.977627e-05 a.u.; mu = 1 mu_N = 2.723085e-04 a.u.
bare mu*B = 1.35545e-08 Eh = 3.68837e-07 eV
--- H: Z = 1, z = 0.0072974, z^2 = 5.3251354e-05, gamma = 0.99997337
 binding = 0.50001 Eh = 13.606 eV
 <r> = 1.499973 bohr = 0.793752 angstrom
 lambda = -1.0945835e-02 bohr, Breit g = 1.9999645
 Z alpha^2 = 53.25135 ppm
 S_-1/(Z a^2): numeric 0.500106511, closed 0.500106511
 S_2 /(Z a^2): numeric 0.500002219, closed 0.500002219
 channels: 4/9 S_-1 = 11.83616 ppm, 2/9 S_2 = 5.91684 ppm
 sigma: numeric 17.75300 ppm, closed 17.75300 ppm
 series terms: 17.75045, 0.00255, 0.00000 ppm
 partial sums: 2 terms 17.75300, 3 terms 17.75300 ppm
 sigma/Lamb = 1.00014, 2-term error = -0.0000 %
 sigma*mu*B = 2.4063e-13 Eh = 6.5480e-12 eV
--- Zn29+: Z = 30, z = 0.2189206, z^2 = 4.7926219e-02, gamma = 0.97574268
 binding = 455.52491 Eh = 12395.464 eV
 <r> = 0.049191 bohr = 0.026031 angstrom
 lambda = -1.0769015e-02 bohr, Breit g = 1.9676569
 Z alpha^2 = 1597.54063 ppm
 S_-1/(Z a^2): numeric 0.603244220, closed 0.603244220
 S_2 /(Z a^2): numeric 0.502046262, closed 0.502046262
 channels: 4/9 S_-1 = 428.31429 ppm, 2/9 S_2 = 178.23096 ppm
 sigma: numeric 606.54525 ppm, closed 606.54525 ppm
 series terms: 532.51354, 68.76589, 4.90956 ppm
 partial sums: 2 terms 601.27943, 3 terms 606.18899 ppm
 sigma/Lamb = 1.13902, 2-term error = -0.8682 %
 sigma*mu*B = 8.2214e-12 Eh = 2.2372e-10 eV
--- Th89+: Z = 90, z = 0.6567617, z^2 = 4.3133597e-01, gamma = 0.75409816
 binding = 4617.75755 Eh = 125655.584 eV
 <r> = 0.013934 bohr = 0.007374 angstrom
 lambda = -9.1515964e-03 bohr, Breit g = 1.6721309
 Z alpha^2 = 4792.62190 ppm
 S_-1/(Z a^2): numeric 2.751055927, closed 2.751055927
 S_2 /(Z a^2): numeric 0.523364508, closed 0.523364508
 channels: 4/9 S_-1 = 5859.89817 ppm, 2/9 S_2 = 557.39738 ppm
 sigma: numeric 6417.29555 ppm, closed 6417.29555 ppm
 series terms: 1597.54063, 1856.67899, 1193.02245 ppm
 partial sums: 2 terms 3454.21963, 3 terms 4647.24207 ppm
 sigma/Lamb = 4.01698, 2-term error = -46.1733 %
 sigma*mu*B = 8.6983e-11 Eh = 2.3669e-09 eV
ALL CHECKS PASSED
```
